Exchange coupling and the Kondo temperature across a quantum-dot valley

**1. The decision: how far to open the barriers**

Before the tunnel barriers of a singly occupied dot are set, one must decide whether its spin should be free or screened by the leads at the operating temperature. The boundary is the Kondo temperature T_K. It depends exponentially on the tunnel width Γ, the charging energy U and the level position ε, so a modest change of barrier can reverse the answer. We derive

k_B T_K ~ D₀ exp[π ε(ε + U)/(Γ U)],

where D₀ is a cutoff energy. The sign ~ means that the exponent is derived, while a numerical prefactor, which may vary slowly with the parameters, is left open.

**2. Model and conventions**

Energies are measured from the Fermi energy, and spins are in units of ħ. The dot has one orbital. The Hamiltonian is H = H₀ + H_V, with

H₀ = Σ_kσ e_k c†_kσ c_kσ + ε(n↑ + n↓) + U n↑n↓,

H_V = Σ_kσ V_k (c†_kσ d_σ + d†_σ c_kσ).

Here d_σ removes a dot electron, n_σ = d†_σ d_σ, and V_k is real. There is no bias and no magnetic field. One electron is the ground charge state when

ε < 0 < ε + U.

Removing the electron costs |ε|; adding another costs ε + U.

Two identical leads with amplitudes V_L and V_R reduce to one. The dot couples to (V_L c_L + V_R c_R)/V, where V² = V_L² + V_R², and the orthogonal combination drops out. With ρ the lead density of states per spin,

Γ = 2πρV²

is the full level width, the sum of the widths due to the two leads. If Γ denoted the half width, the exponent above would carry an extra factor 1/2.

**3. Removing the charge fluctuations**

Choose an antihermitian G and expand the rotated Hamiltonian:

e^G H e^(−G) = H + [G,H] + ½[G,[G,H]] + …

We demand [G,H₀] = −H_V, which cancels the first-order tunnelling. The second-order terms are then

[G,H_V] + ½[G,[G,H₀]] = [G,H_V] − ½[G,H_V] = ½[G,H_V].

Between eigenstates a, b of H₀ the condition reads G_ab(E_b − E_a) = −(H_V)_ab, so G_ab = (H_V)_ab/(E_a − E_b). Inserting this gives

½[G,H_V]_ab = ½ Σ_m (H_V)_am (H_V)_mb [1/(E_a − E_m) + 1/(E_b − E_m)].

States a and b have one dot electron; m has none or two. The construction fails for lead states with e_k near ε or ε + U, where a denominator vanishes. It is used for lead energies well inside these two.

*Empty intermediate state.* The dot electron first goes to k, then a lead electron k′ enters. The denominators are E_b − E_m = ε − e_k and E_a − E_m = ε − e_k′, so the coefficient is

A = ½V_kV_k′[1/(ε − e_k) + 1/(ε − e_k′)].

The operator is, moving d_σ′ past two lead operators without a net sign,

d†_σ c_k′σ c†_kσ′ d_σ′ = d†_σ d_σ′ (δ_kk′ δ_σσ′ − c†_kσ′ c_k′σ).

*Double intermediate state.* Electron k′ enters first, then a dot electron goes to k. The denominators are e_k′ − ε − U and e_k − ε − U:

B = ½V_kV_k′[1/(e_k − ε − U) + 1/(e_k′ − ε − U)],

c†_kσ d_σ d†_σ′ c_k′σ′ = (δ_σσ′ − d†_σ′ d_σ) c†_kσ c_k′σ′.

Both contain the same spin-exchange sum. Define S = ½Σ d†σd for the dot, s_kk′ = ½Σ c†_k σ c_k′ for the leads, and n_kk′ = Σ_σ c†_kσ c_k′σ. The Pauli matrices obey

Σ_a σ^a_αβ σ^a_γδ = 2δ_αδ δ_βγ − δ_αβ δ_γδ.

With one dot electron this gives S·s_kk′ = ½Σ_αβ d†_α d_β c†_kβ c_k′α − ¼n_kk′, hence

Σ_αβ d†_α d_β c†_kβ c_k′α = 2S·s_kk′ + ½n_kk′.

The empty path therefore gives A(δ_kk′ − 2S·s_kk′ − ½n_kk′), and the double path gives B(n_kk′ − 2S·s_kk′ − ½n_kk′) = B(½n_kk′ − 2S·s_kk′). Collecting terms, apart from a constant,

H_eff = H₀ + Σ_kk′ [J_kk′ S·s_kk′ + W_kk′ n_kk′],

J_kk′ = −2(A + B), W_kk′ = (B − A)/2.

At the Fermi energy A = −V²/|ε| and B = −V²/(ε + U), so

J = 2V²[1/|ε| + 1/(ε + U)] = 2V²U/[|ε|(ε + U)],

W = ½V²[1/|ε| − 1/(ε + U)].

J is positive, hence antiferromagnetic. W is ordinary potential scattering and vanishes at ε = −U/2. Multiplying J by ρ and using 2ρV² = Γ/π,

ρJ = ΓU/[π|ε|(ε + U)].

The sign has a direct meaning. Place one electron on the dot and one in a single lead orbital at zero energy. The singlet can tunnel into a doubly occupied orbital, with amplitude of magnitude √2 V, and is lowered by 2V²/|ε| + 2V²/(ε + U). The triplet cannot, because of the Pauli principle. The splitting is J, as it must be for J S·s, whose triplet and singlet energies are J/4 and −3J/4.

Diagonalizing this two-orbital problem with ε = −0.8, U = 2 and V = 0.01, in a common energy unit, gives a splitting of 0.99955 times the formula. The small remainder is of higher order in V. The full operator, including J_kk′ and W_kk′, was also compared with the matrix ½[G,H_V] for two lead orbitals (energies 0.13 and −0.21, amplitudes 0.3 and 0.2, ε = −0.7, U = 2). They agree to rounding error.

**4. Lowering the bandwidth**

Take a flat band from −D to D with constant J, and remove thin shells of width dD > 0 at its two edges. Each shell holds ρdD orbitals per spin. The external electrons have energies small compared with D, so each virtual excitation has denominator −D. Write s^a = σ^a/2 for the lead spin matrices.

In the particle process, an electron scatters from k′ into the empty upper shell through component b, and from there to k through component a:

−(J²ρdD/D) Σ_ab S^aS^b c†_k s^a s^b c_k′.

In the hole process, an electron q from the filled lower shell goes first to k through a; then k′ fills the hole through b. The dot operators now appear as S^bS^a. Reordering the lead operators, with q filled, brings a minus sign:

+(J²ρdD/D) Σ_ab S^bS^a c†_k s^a s^b c_k′,

plus a spin-independent constant. The sum is

−(J²ρdD/D) Σ_ab [S^a,S^b] c†_k s^a s^b c_k′.

Now [S^a,S^b] = iΣ_c ε_abc S^c, where ε_abc is the antisymmetric symbol, and

Σ_ab ε_abc s^a s^b = ½Σ_ab ε_abc [s^a,s^b] = i s^c.

The double sum is thus i·i S·s = −S·s. The correction is +(J²ρdD/D) S·s, and J grows:

δJ = ρJ² dD/D.

If the dot operators commuted, particle and hole would cancel. This is also why W does not alter J at this order: in the mixed JW terms one dot operator is the identity.

With j = ρJ, and remembering that D decreases,

dj/d ln D = −j².

The coefficient was tested by diagonalizing a spin coupled to one orbital at zero and two at ±D, with D = 1 and J = 0.001. The singlet-triplet splitting minus J, divided by J²/D, is 1.0000, as the shell calculation requires.

**5. The scale and its exponent**

The flow equation is equivalent to d(1/j)/d ln D = 1. Integrating from D₀, where j = j₀,

1/j(D) = 1/j₀ − ln(D₀/D).

The right-hand side vanishes at

k_B T_K = D₀ exp(−1/j₀) = D₀ exp[−π|ε|(ε + U)/(ΓU)].

Since |ε| = −ε, this is the expression in section 1.

The divergence of j marks the end of the one-loop equation, which requires j ≪ 1; it is not a phase transition. At temperature T the flow stops near D ~ k_BT. For T well above T_K this leaves j(T) ≈ 1/ln(T/T_K), a weak coupling that falls slowly with temperature. Near T_K the exchange is strong and a non-perturbative method is needed.

**6. Why the exponent is lowest mid-valley**

Completing the square,

ε(ε + U) = (ε + U/2)² − U²/4.

The exponent is lowest at ε = −U/2, where it equals −πU/(4Γ). There the sum 1/|ε| + 1/(ε + U) is smallest, and so is J. This comparison holds U and Γ fixed.

Two limits show the range of the result. For U → ∞ at fixed ε,

π ε(ε + U)/(ΓU) → πε/Γ,

because double occupation is forbidden. The valley edge at ε = −U has moved away, and there is no minimum at finite ε. At either valley edge the exponent tends to zero and ρJ diverges. That is a failure of the derivation, which needs |ε| and ε + U both much larger than Γ.

Does the minimum of the exponent also give a minimum of T_K? That depends on the prefactor.

- If D₀ is the same across the valley, yes.
- If D₀ = √p with p = |ε|(ε + U), then ln(k_BT_K) = ½ ln p − πp/(ΓU), up to the choice of energy unit, with derivative 1/(2p) − π/(ΓU) with respect to p. Since p is largest mid-valley, p = U²/4, T_K has a local minimum there if 2/U² < π/(ΓU), that is U > 2Γ/π. (The expression also falls to zero at the valley edges, where the derivation fails.) The regime of the derivation satisfies this.
- If D₀ is the smaller of |ε| and ε + U, it has a kink at the middle, where the exponent is flat. T_K then has a local maximum there. For U/Γ = 5 it is 1.9% higher at the middle than at a distance 0.01U.

One-loop scaling cannot choose between these. The numerical renormalization group can help. It represents the lead by a chain with logarithmically spaced energies and diagonalizes the full Anderson model site by site, keeping the low-energy states. It uses neither the formula for J nor the flow equation. It is not exact, because of the discretization and truncation. Here T_K is defined through the dot's contribution χ to the susceptibility:

k_BT χ/(gμ_B)² = 0.07 at T = T_K.

A free spin-½ has ⟨S_z²⟩ = 0.25 in place of 0.07, so at this T_K the effective squared moment is 28% of the free value.

For U/Γ = 10 and a band half-width of 10U, the results are:

ε/U = −0.50: k_BT_K/U = 2.69 × 10⁻⁵
ε/U = −0.35: k_BT_K/U = 5.44 × 10⁻⁵
ε/U = −0.25: k_BT_K/U = 1.91 × 10⁻⁴

Changing the discretization shifts such values by about one to two per cent, so the last digit shown is not significant. From the first to the last, ln T_K rises by ln(19.08/2.692) = 1.96. The exponent alone predicts 10π(0.2500 − 0.1875) = 1.96. A cutoff √p would change this to 1.82, and the sharp cutoff to 1.27. A fit of ln T_K against ε(ε + U)/(ΓU) has slope π to within about one per cent (0.998π with this discretization). For these parameters the prefactor is therefore nearly constant between ε = −0.75U and −0.25U, and a common D₀ is the appropriate choice. The points do not resolve the immediate neighbourhood of the middle, but they disagree with the sharp cutoff that produces the cusp.

**7. Worked example: a GaAs dot at 50 mK**

Take U = 2 meV, Γ = 0.4 meV and D₀ = U/2 = 1 meV. This D₀ only sets a scale: J is held at its Fermi-energy value, although the exchange derived in section 3 is not valid for lead energies as far out as |ε|. At ε = −1 meV,

ρJ = 0.4 × 2/(π × 1 × 1) = 0.255,

−1/(ρJ) = −3.93,

k_BT_K ~ 1 meV × e^(−3.93) = 19.7 μeV,

or T_K ~ 229 mK. At ε = −0.6 meV, with everything else fixed, |ε|(ε + U) = 0.6 × 1.4 = 0.84 meV². Then ρJ = 0.303, the exponent is −3.30 and T_K ~ 429 mK. Here |ε| is only 1.5Γ, outside the strict regime of the derivation, so this value needs the numerical comparison that follows.

The numerical renormalization group, with the definition above and a half-width of 10U, gives 48 mK and 90 mK. The ratio between the two gate positions is 1.85, against 1.87 from the one-loop formula. The absolute values differ by a factor of 4.7 mid-valley. This factor reflects the missing prefactor and the convention defining T_K; it is not evidence of an error in the exponent.

It matters for the decision. The one-loop number would place 50 mK at about 0.2 T_K, on the screened side. The numerical result places it at 1.03 T_K, in the middle of the crossover, with about 28% of the free squared moment left. This setting suits neither a free spin nor a fully screened one.

Now halve the width to Γ = 0.2 meV, holding U and ε = −U/2 fixed. This is the U/Γ = 10 case of section 6:

k_BT_K = 2.69 × 10⁻⁵ × 2 meV = 0.054 μeV,

or 0.6 mK. The operating temperature is now about 80 T_K. The spin is mostly free, but the logarithmic corrections fade slowly with temperature: about three quarters of the free squared moment is present. The change in ln T_K is 4.35, of which the exponent supplies 3.93. The remaining 0.42 is a change of prefactor by a factor of about 1.5. Halving Γ lowers T_K nearly eightyfold, whereas moving the level by 0.4 meV from the middle raises it less than twofold. Of these two changes, that of the barrier has much the larger effect.

**8. What the model leaves out**

*Charge mixing.* To lowest order, which is V², the weight of the empty dot is

ρV² ∫₀^∞ dx/(x + |ε|)² = Γ/(2π|ε|).

The doubly occupied weight follows with |ε| replaced by ε + U. Mid-valley with Γ = 0.4 meV the sum is 2Γ/(πU) = 0.127; higher orders raise it to about 0.16. The dot is thus singly occupied to leading order, with a correction of more than a tenth: the example lies towards the edge of the regime where charge can be eliminated cleanly.

*Finite band.* For a sheet density of 2 × 10¹⁵ m⁻² and mass 0.067 m_e, the Fermi energy πħ²n/m is 7.15 meV. Using this as the band half-width gives a numerical T_K of 47 mK instead of 48 mK. This drop of about 3% is a small but real effect: T_K falls steadily as the band narrows, by an amount roughly proportional to U divided by the half-width. Here it is little more than the one to two per cent uncertainty of each value. The band in this calculation is still symmetric, unlike a real conduction band.

*The next orbital.* A disc of diameter 100 nm and area 𝒜 has mean orbital spacing Δ = 2πħ²/(m𝒜) = 0.91 meV, or 2.3Γ. To estimate its effect, let N dot states couple equally to N lead flavours through

(J/2) Σ_mm′ |m⟩⟨m′| c†_m′ c_m.

For N = 2 this is J S·s plus potential scattering. In the particle process, two successive exchanges restore the dot state and give no exchange term. In the hole process one intermediate flavour is summed freely, which gives a factor N. Hence δ(J/2) = N(J/2)²ρdD/D, or

dj/d ln D = −(N/2)j².

With two orbitals N = 4, and the flow is twice as fast for D ≫ Δ. Suppose first that the rate switches abruptly to the ordinary one at D = Δ. There 1/j = 1/j₀ − 2 ln(D₀/Δ), and continuing below Δ,

k_BT_K = Δ exp[−1/j₀ + 2 ln(D₀/Δ)] = (D₀/Δ) D₀ exp(−1/j₀).

This would be an enhancement of 1/0.91 = 1.10, but the abrupt switch is adequate only for D₀ ≫ Δ. The hole process through the second orbital has denominator D + Δ in place of D, so for equal couplings dj/d ln D = −j²[1 + D/(D + Δ)]. The extra term multiplies T_K by exp[∫₀^D₀ dD/(D + Δ)] = 1 + D₀/Δ = 2.1. With D₀ close to Δ the next orbital thus roughly doubles T_K, which would move the 50 mK example of section 7 from about T_K to about half of T_K. The mean spacing suits a dot with many electrons, one of them unpaired. For a single electron in a hard-walled disc of this size, the next orbital lies about 2.0 meV higher, above D₀, and the factor 1 + D₀/Δ is still about 1.5. This is a rough estimate, not a bound: it assumes equal couplings and charging energies, leads that conserve the orbital index, and no contribution from above D₀.

*Thermal charging.* The excitation cost of 1 meV is 232 k_BT at 50 mK, so thermally activated changes of charge are negligible.

**9. Relation to real devices**

Charging energies of one to a few meV, orbital spacings of order 1 meV and electron temperatures of tens of mK are rough typical values for small lateral GaAs dots. A width of 0.4 meV belongs to a strongly opened dot; keeping the spin free at 50 mK requires a smaller width, as section 7 shows. Real gates also break the assumption of fixed Γ, because the gate that moves ε also acts on the barriers. From the exponent alone, a small relative change δΓ/Γ shifts ln T_K by (πU/4Γ)(δΓ/Γ) mid-valley. In the example a 10% increase in Γ takes the exponent from −3.93 to −3.93/1.1 = −3.57, which by itself raises T_K by a factor of about 1.4. The prefactor also grows with Γ: section 7 found a factor of about 1.5 for a doubled width, which as a power law means about 6% here. The full increase is then a factor of about 1.5.

Such a variation also moves the minimum. If the prefactor is treated as constant, it then lies where p/Γ is largest. With x = ε + U/2 and p = U²/4 − x², this requires

−2x/(U²/4 − x²) = (1/Γ) dΓ/dε.

For slow variation, x ≈ −(U²/8)(1/Γ)dΓ/dε. If Γ grows as the level rises, the minimum shifts to a deeper level. A prefactor that grows with Γ makes this shift somewhat larger. A measured minimum away from the centre of the valley can therefore be compatible with the exchange formula; to test this, one needs the width at each gate setting. The output below lists one-loop values at the remaining gate positions. Like the mid-valley value in section 7, they are several times larger than T_K as defined in section 6, and serve only to compare gate positions.

Values computed for the example and the checks

```
Schrieffer-Wolff matrix, largest error: 5.6e-17 (model energy)
Exact singlet-triplet splitting / exchange formula: 0.99955
Shell coefficient from diagonalization: 1.0000 (expected 1)
Scaling rates for 2 and 4 states: 1.0, 2.0
NRG test: U/half-band = 0.10, U/Gamma = 10.0
  eps/U = -0.75: k_B T_K/U = 1.908e-04
  eps/U = -0.50: k_B T_K/U = 2.692e-05
  eps/U = -0.35: k_B T_K/U = 5.436e-05
  eps/U = -0.25: k_B T_K/U = 1.908e-04
NRG slope / pi: 0.9977
NRG mirror difference in ln(T_K): 9.6e-14
Gamma doubled, NRG change in ln(T_K): 4.350
Gamma doubled, change of exponent alone: 3.927
GaAs example: U = 2.00 meV, Gamma = 0.40 meV
Common cutoff D0 = 1.00 meV
Dot diameter = 100 nm, mass = 0.067 m_e
Sheet density = 2.0e+15 m^-2, Fermi energy = 7.15 meV
  eps = -1.40 meV: rho J = 0.3032, exponent = -3.299, one-loop T_K = 428.6 mK
  eps = -1.20 meV: rho J = 0.2653, exponent = -3.770, one-loop T_K = 267.6 mK
  eps = -1.00 meV: rho J = 0.2546, exponent = -3.927, one-loop T_K = 228.7 mK
  eps = -0.80 meV: rho J = 0.2653, exponent = -3.770, one-loop T_K = 267.6 mK
  eps = -0.60 meV: rho J = 0.3032, exponent = -3.299, one-loop T_K = 428.6 mK
Mid-valley one-loop k_B T_K = 19.70 microeV
NRG T_K at eps = -1.00 meV: 48.4 mK
NRG T_K at eps = -0.60 meV: 89.7 mK
Side/mid T_K ratio: NRG 1.854, one-loop 1.874
One-loop / NRG T_K at mid-valley: 4.73
NRG T_K with half-band = Fermi energy: 47.2 mK
Charge mixing weight, wide band: 0.1273
Charge mixing weight, finite band: 0.1117
Orbital spacing: 0.910 meV = 2.27 Gamma
Equal two-orbital coupling multiplies T_K by 1.099
Operating temperature: 50.0 mK = 1.03 NRG T_K
Charge activation energy / thermal energy: 232.1
Moving-cutoff minimum requires U/Gamma > 0.6366
Sharp-cutoff T_K, mid / 0.01 U off mid: 1.0188
```
